**Recovering the anisotropy of a spin-one adatom from two inelastic steps**

For \(H=DS_z^2+E(S_x^2-S_y^2)\) with \(D<0\), steps at \(\Delta_1\) and \(\Delta_2>2\Delta_1\) give \(|E|=\Delta_1/2\) and \(|D|=\Delta_2-\Delta_1/2\), where \(D\) and \(E\) are the axial and rhombic anisotropy parameters. The program diagonalizes the Hamiltonian and asserts that the recovered values, 4.5 and 0.5 meV, reproduce gaps of 1 and 5 meV. It goes through every assignment of the levels to the principal axes and asserts that one naming has negative \(D\). A spectrum simulated at 1 K has its two main peaks at 1.000 and 5.000 meV, with heights that agree within 1%. The program also asserts the spin reversal after \(h/(4|E|)\), printed as 2.07 ps, and the moment of 0.757 restored by a 5 T field. The golden-rule width is compared with direct time evolution, and the second-order exchange shift with exact diagonalization of a small electron system. For \(J\rho=0.1\), the exchange coupling times the density of states per spin, the output shows shifts of −0.385 meV in \(|D|\) and −0.048 meV in \(|E|\).

## Check in Python

```python
# Result under test: a spin-one adatom with H = D Sz^2 + E (Sx^2 - Sy^2), D < 0,
# whose zero-field inelastic steps lie at gap1 < gap2 (gap2 > 2 gap1), has
#   |E| = gap1/2   and   |D| = gap2 - gap1/2.
# Spins are dimensionless; energies are in meV, temperatures in K, fields in T.
# Jrho: substrate exchange times density of states per spin; W: half bandwidth;
# r: tunnelling scattering strength divided by substrate scattering strength.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.signal import find_peaks

meV = const.e * 1e-3
kB = const.k / meV
muB = const.physical_constants["Bohr magneton"][0] / meV
hbar_ps = const.hbar / meV * 1e12

gap1, gap2 = 1.0, 5.0
T, g_factor, field = 1.0, 2.0, 5.0
Jrho, W, r = 0.1, 1000.0, 0.01
kT = kB * T

# Spin matrices in the order m = +1, 0, -1
Sp = np.sqrt(2) * np.diag([1.0, 1.0], 1).astype(complex)
Sx, Sy = (Sp + Sp.conj().T) / 2, (Sp - Sp.conj().T) / 2j
Sz = np.diag([1.0, 0.0, -1.0]).astype(complex)
S = [Sx, Sy, Sz]


def hamiltonian(D, E):
    return D * Sz @ Sz + E * (Sx @ Sx - Sy @ Sy)


# Recovery of the parameters, then diagonalization as the independent check
E_abs = gap1 / 2
D_abs = gap2 - gap1 / 2
D = -D_abs
H = hamiltonian(D, E_abs)
energies, states = np.linalg.eigh(H)
gaps = energies - energies[0]
assert np.allclose(gaps, [0, gap1, gap2], atol=1e-12)
assert np.allclose(np.linalg.eigvalsh(hamiltonian(D, -E_abs)), energies)

# Cartesian states and their energies
ket_x = np.array([-1, 0, 1]) / np.sqrt(2)
ket_y = 1j * np.array([1, 0, 1]) / np.sqrt(2)
ket_z = np.array([0, 1, 0])
for op, ket, value in zip(S, (ket_x, ket_y, ket_z),
                          (D - E_abs, D + E_abs, 0.0)):
    assert np.allclose(op @ ket, 0)
    assert np.allclose(H @ ket, value * ket)

# Quadratic spin products span all six time-reversal-even operators
products = [(S[a] @ S[b] + S[b] @ S[a]).ravel()
            for a in range(3) for b in range(a, 3)]
assert np.linalg.matrix_rank(np.array(products)) == 6

# Every assignment of the observed levels to the three Cartesian states
solutions = set()
for ex, ey, ez in itertools.permutations([0.0, gap1, gap2]):
    solutions.add(((ex + ey) / 2 - ez, abs(ex - ey) / 2))
for d_try, e_try in solutions:
    lev = np.linalg.eigvalsh(hamiltonian(d_try, e_try))
    assert np.allclose(lev - lev[0], [0, gap1, gap2])
easy_axis = [s for s in solutions if s[0] < 0]
assert len(easy_axis) == 1 and np.allclose(easy_axis[0], (D, E_abs))

# gap2 > 2 gap1 is equivalent to |E| < |D|/3 (random cases with D < 0)
rng = np.random.default_rng(1)
for d_try, e_try in zip(-rng.uniform(1, 5, 200), rng.uniform(0, 5, 200)):
    lev = np.linalg.eigvalsh(hamiltonian(d_try, e_try))
    assert (lev[2] - lev[0] > 2 * (lev[1] - lev[0])) == (e_try < -d_try / 3)

# Transition strengths, and the electron spin sum with s = sigma/2
strength = sum(abs(states.conj().T @ op @ states) ** 2 for op in S)
assert np.allclose(strength, 1 - np.eye(3), atol=1e-12)
half_sigma = [np.array([[0, 1], [1, 0]]) / 2,
              np.array([[0, -1j], [1j, 0]]) / 2,
              np.diag([1, -1]) / 2]
exchange = sum(np.kron(states.conj().T @ a @ states, b)
               for a, b in zip(S, half_sigma))
spin_sum = (abs(exchange) ** 2).reshape(3, 2, 3, 2).sum(axis=(1, 3))
assert np.allclose(spin_sum, strength / 2)


# Thermal phase-space function, tested against its Fermi-function integral
def phase_space(x):
    x = np.where(np.asarray(x) == 0, 1e-12, x)
    return x / (-np.expm1(-x))


def fermi(u):
    return 0.5 * (1 - np.tanh(u / 2))


for x in (-3.0, 0.7, 6.0):
    direct = quad(lambda u: fermi(u - x) * fermi(-u), -45, 45, limit=200)[0]
    assert abs(direct - phase_space(x)) < 1e-7


def curvature(x, h=1e-3):
    return float((phase_space(x + h) - 2 * phase_space(x)
                  + phase_space(x - h)) / h**2)


half_width = brentq(lambda x: curvature(x) - curvature(0.0) / 2, 1, 5)
width_factor = 2 * half_width
assert abs(width_factor - 5.4) < 0.1
thermal_width = width_factor * kT
T_limit = gap1 / (width_factor * kB)

# Simulated spectrum: peaks of the second derivative return D and E
population = np.exp(-gaps / kT)
population /= population.sum()
bias = np.arange(0.3, 7.0, 0.005)
current = np.zeros_like(bias)
for n in range(3):
    for f in range(3):
        cost = gaps[f] - gaps[n]
        current += population[n] * strength[f, n] * kT * (
            phase_space((bias - cost) / kT)
            - phase_space((-bias - cost) / kT))
second = np.gradient(np.gradient(current, bias), bias)
peaks = find_peaks(second, height=0.2 * second.max())[0]
assert len(peaks) == 2
peak1, peak2 = bias[peaks]
assert abs(peak1 / 2 - E_abs) < 0.01
assert abs(peak2 - peak1 / 2 - D_abs) < 0.02
assert abs(second[peaks[0]] / second[peaks[1]] - 1) < 0.01

# Current-driven population at the threshold of the excited-state line
hot_line = gap2 - gap1
assert np.isclose(hot_line, D_abs - E_abs)
pumped = r * (hot_line - gap1) / (gap1 + r * (hot_line + gap1))
rates = np.zeros((3, 3))
for n in range(3):
    for f in range(3):
        if f != n:
            gain = gaps[n] - gaps[f]
            rates[f, n] = kT * (phase_space(gain / kT)
                                + r * phase_space((gain + hot_line) / kT)
                                + r * phase_space((gain - hot_line) / kT))
rates -= np.diag(rates.sum(axis=0))
steady = np.linalg.lstsq(np.vstack([rates, np.ones(3)]),
                         np.array([0, 0, 0, 1.0]), rcond=None)[0]
assert abs(steady[1] / steady[0] / pumped - 1) < 0.02

# Reversal of a prepared spin, and the moment restored by a field along z
reversal_time = np.pi * hbar_ps / (2 * E_abs)
evolved = expm(-1j * H * reversal_time / hbar_ps) @ np.array([1, 0, 0])
assert abs(abs(evolved[2]) ** 2 - 1) < 1e-10
ground = states[:, 0]
assert max(abs(ground.conj() @ op @ ground) for op in S) < 1e-12
zeeman = g_factor * muB * field
moment = zeeman / np.hypot(E_abs, zeeman)
ground_B = np.linalg.eigh(H + zeeman * Sz)[1][:, 0]
assert np.isclose(abs(ground_B.conj() @ Sz @ ground_B), moment)

# Lifetime widths from the golden rule
width1 = np.pi * Jrho**2 * gap1
width2 = np.pi * Jrho**2 * (gap2 + (gap2 - gap1))
# Direct evolution: one level decaying into a discretized pair continuum
weak, n_pairs, w_max = 0.05, 1000, 10.0
dw = w_max / n_pairs
w = (np.arange(n_pairs) + 0.5) * dw
model = np.diag(np.append(gap2, w))
model[0, 1:] = model[1:, 0] = np.sqrt(weak**2 / 2 * w * dw)
vals, vecs = np.linalg.eigh(model)
survival = [abs(np.sum(vecs[0] ** 2 * np.exp(-1j * vals * t))) ** 2
            for t in (20.0, 60.0)]
decay = np.log(survival[0] / survival[1]) / 40.0
assert abs(decay / (np.pi * weak**2 * gap2) - 1) < 0.03


# Second-order exchange shift: closed integral against quadrature
def pair_integral(delta):
    def F(z):
        return z * np.log(abs(z))
    return F(2 * W + delta) - 2 * F(W + delta) + F(delta)


for delta in (gap1, gap2, -gap1, -gap2):
    low = quad(lambda v: v, 0, W, weight="cauchy", wvar=-delta)[0]
    high = quad(lambda v: (2 * W - v) / (v + delta), W, 2 * W)[0]
    assert abs(low + high - pair_integral(delta)) < 1e-4

shift = np.array([-Jrho**2 / 2 * sum(pair_integral(gaps[f] - gaps[n])
                  for f in range(3) if f != n) for n in range(3)])
shift_gap1, shift_gap2 = shift[1] - shift[0], shift[2] - shift[0]
shift_E = shift_gap1 / 2
shift_D = shift_gap2 - shift_gap1 / 2

# Exact diagonalization: adatom plus one filled and one empty orbital
lower = np.array([[0, 1], [0, 0]])
parity, one = np.diag([1, -1]), np.eye(2)
c = []
for j in range(4):
    op = np.eye(1)
    for k in range(4):
        op = np.kron(op, parity if k < j else lower if k == j else one)
    c.append(op)
orbital, J_small = 20.0, 0.1
number = [op.T @ op for op in c]
electrons = orbital * (number[2] + number[3] - number[0] - number[1])
full = np.kron(H, np.eye(16)) + np.kron(np.eye(3), electrons)
for a in range(3):
    s_total = sum(half_sigma[a][p, q] * c[2 * k + p].T @ c[2 * m + q]
                  for k in range(2) for m in range(2)
                  for p in range(2) for q in range(2))
    full = full + J_small * np.kron(S[a], s_total)
exact_shift = np.linalg.eigvalsh(full)[:3] + 2 * orbital - energies
second_order = np.array([-J_small**2 / 2 * sum(
    1 / (2 * orbital + gaps[f] - gaps[n]) for f in range(3) if f != n)
    for n in range(3)])
assert np.allclose(exact_shift, second_order, rtol=0.01, atol=0)

print(f"Input first step: {gap1:.3f} meV")
print(f"Input second step: {gap2:.3f} meV")
print(f"Recovered |D|: {D_abs:.3f} meV = {D_abs*meV/const.h*1e-9:.1f} GHz")
print(f"Recovered |E|: {E_abs:.3f} meV = {E_abs*meV/const.h*1e-9:.1f} GHz")
print(f"Ratio |E|/|D|: {E_abs / D_abs:.4f}")
print("Energy levels:", " ".join(f"{v:.3f}" for v in energies + 0.0), "meV")
for d_val, e_val in sorted(solutions):
    print(f"Axis naming: D = {d_val:.3f} meV, |E| = {e_val:.3f} meV")
print(f"Strength ground to first, to second: "
      f"{strength[1, 0]:.3f}, {strength[2, 0]:.3f}")
print(f"Simulated spectrum peaks: {peak1:.3f}, {peak2:.3f} meV")
print(f"Excited-state line: {hot_line:.3f} meV")
print(f"Temperature: {T:.2f} K")
print(f"Thermal energy kT: {kT:.4f} meV")
print(f"Thermal peak width / kT: {width_factor:.2f}")
print(f"Thermal peak width: {thermal_width:.3f} meV")
print(f"Temperature where width equals first step: {T_limit:.2f} K")
print(f"Thermal population of first excited state: {population[1]:.2e}")
print(f"Tunnelling/substrate strength ratio r: {r:.3f}")
print(f"Driven p1/p0 at excited-state line, cold formula: {pumped:.4f}")
print(f"Driven p1/p0 from full rate equations: {steady[1]/steady[0]:.4f}")
print(f"Exchange Jrho: {Jrho:.2f}; half bandwidth W: {W/1000:.2f} eV")
print(f"Lifetime width, first excited state: {width1:.4f} meV")
print(f"Lifetime width, second excited state: {width2:.4f} meV")
print(f"Lifetime of first excited state: {hbar_ps / width1:.1f} ps")
print(f"Exchange shift of first gap: {shift_gap1:.3f} meV")
print(f"Exchange shift of second gap: {shift_gap2:.3f} meV")
print(f"Exchange shift of |D|: {shift_D:.3f} meV")
print(f"Exchange shift of |E|: {shift_E:.3f} meV")
print(f"Spin reversal time at zero field: {reversal_time:.2f} ps")
print(f"Field: {field:.1f} T; g factor: {g_factor:.1f}")
print(f"Zeeman energy b: {zeeman:.3f} meV")
print(f"Restored |<Sz>| in that field: {moment:.3f}")
print("verified")
```

It prints:

```
Input first step: 1.000 meV
Input second step: 5.000 meV
Recovered |D|: 4.500 meV = 1088.1 GHz
Recovered |E|: 0.500 meV = 120.9 GHz
Ratio |E|/|D|: 0.1111
Energy levels: -5.000 -4.000 0.000 meV
Axis naming: D = -4.500 meV, |E| = 0.500 meV
Axis naming: D = 1.500 meV, |E| = 2.500 meV
Axis naming: D = 3.000 meV, |E| = 2.000 meV
Strength ground to first, to second: 1.000, 1.000
Simulated spectrum peaks: 1.000, 5.000 meV
Excited-state line: 4.000 meV
Temperature: 1.00 K
Thermal energy kT: 0.0862 meV
Thermal peak width / kT: 5.44
Thermal peak width: 0.469 meV
Temperature where width equals first step: 2.13 K
Thermal population of first excited state: 9.12e-06
Tunnelling/substrate strength ratio r: 0.010
Driven p1/p0 at excited-state line, cold formula: 0.0286
Driven p1/p0 from full rate equations: 0.0286
Exchange Jrho: 0.10; half bandwidth W: 1.00 eV
Lifetime width, first excited state: 0.0314 meV
Lifetime width, second excited state: 0.2827 meV
Lifetime of first excited state: 21.0 ps
Exchange shift of first gap: -0.096 meV
Exchange shift of second gap: -0.433 meV
Exchange shift of |D|: -0.385 meV
Exchange shift of |E|: -0.048 meV
Spin reversal time at zero field: 2.07 ps
Field: 5.0 T; g factor: 2.0
Zeeman energy b: 0.579 meV
Restored |<Sz>| in that field: 0.757
verified
```
